**Flood-fill labelling of sealed voids in film growth**

Gas nodes that a four-neighbour flood fill from the source plane does not reach belong to sealed voids, whose walls receive no external precursor flux. Here `h` is the grid spacing, `a` half the neck width, `L` the neck length, `W` and `H` the body width and height, `t` the film thickness, `gpc` the growth per cycle and `s` the sticking probability. The program asserts that the fill agrees with an independent component labelling on random masks, and that on rotated strips gaps wider than √2 h stay open and walls thicker than h do not leak, with counterexamples just below both limits. It also asserts that traced molecules reach the body through an open neck but not a sealed one, that the flux balance in a rectangular void has a unique solution for s = 0.1 but not for s = 0, and that a closed cross-section can be open through the trench end. Grid areas are asserted to agree with the area formula within 0.5 %, and the slot transmission with a Monte Carlo value within 0.006. The output shows closure at cycle 200 and a void of about 12,970 nm², which growth without labels would falsely reduce by 34.5 % by cycle 300. It also sizes trapped precursor, molecular size, exposure time and mean free path for rough process values. The exposure times treat molecules as points and the coated neck as a plain slot. For molecules 0.6 nm wide, the time at a 1 nm gap rises from 0.17 s to roughly 0.8 s, and at still narrower gaps it can exceed the 1 s pulse.

## Numerical check

```python
# RESULT UNDER TEST: gas nodes not reached by a four-neighbour flood fill from
# the source plane belong to sealed voids, whose walls get no external flux.
# The fill is reliable if gas components are more than h apart and open gaps
# are wider than sqrt(2) h (h = grid spacing).
# Bottle trench: neck width 2a and length L (0<y<L), body W x H (-H<y<0),
# ambient gas above y=L, film thickness t, growth per cycle gpc. Lengths in nm.
# For a <= t <= W/2-a the area of a void that is (wrongly) still growing is
# (W-2t)(H-2t) + 2at - a sqrt(t^2-a^2) - t^2 asin(a/t); the true void keeps t=a.
import numpy as np
from scipy import constants as const
from scipy import ndimage

rng = np.random.default_rng(7)
a, L, W, H, gpc = 20.0, 60.0, 120.0, 200.0, 0.1
FAR = 1.0e6
# solid rectangles: x_min, x_max, y_min, y_max
SOLID = np.array([[a, FAR, 0, L], [-FAR, -a, 0, L],
                  [W / 2, FAR, -H, 0], [-FAR, -W / 2, -H, 0],
                  [-FAR, FAR, -FAR, -H]])


def nearest_solid(x, y):
    """Distance to the uncoated solid and the nearest solid point (1D input)."""
    px = np.clip(x[None, :], SOLID[:, 0:1], SOLID[:, 1:2])
    py = np.clip(y[None, :], SOLID[:, 2:3], SOLID[:, 3:4])
    dist = np.hypot(x - px, y - py)
    k = np.argmin(dist, axis=0)
    i = np.arange(x.size)
    return dist[k, i], px[k, i], py[k, i]


def flood_fill(gas):
    """Gas nodes joined to row 0 (source plane) by four-neighbour steps."""
    ny, nx = gas.shape
    stride = nx + 2
    unvisited = np.pad(gas, 1).ravel().tolist()
    reached = bytearray(len(unvisited))
    stack = [stride + 1 + j for j in range(nx) if gas[0, j]]
    for k in stack:
        unvisited[k] = False
        reached[k] = 1
    while stack:
        k = stack.pop()
        for m in (k - 1, k + 1, k - stride, k + stride):
            if unvisited[m]:
                unvisited[m] = False
                reached[m] = 1
                stack.append(m)
    full = np.frombuffer(reached, dtype=np.uint8).reshape(ny + 2, stride)
    return full[1:-1, 1:-1].astype(bool)


# --- flood fill against an independent component labelling, random masks
for _ in range(60):
    mask = rng.random((40, 40)) < 0.62
    lab = ndimage.label(mask)[0]
    top = np.unique(lab[0][lab[0] > 0])
    assert np.array_equal(flood_fill(mask), np.isin(lab, top))

# --- resolution limits on rotated strips, grid spacing 1
half = 15
gy, gx = np.mgrid[-half:half + 1, -half:half + 1]
EIGHT = np.ones((3, 3), dtype=int)


def slot_is_open(theta, offset, width):
    v = -gx * np.sin(theta) + gy * np.cos(theta) - offset
    lab = ndimage.label(np.abs(v) < width / 2)[0]
    ends = []
    for u in (-11.0, 11.0):
        ix = int(round(u * np.cos(theta) - offset * np.sin(theta)))
        iy = int(round(u * np.sin(theta) + offset * np.cos(theta)))
        ends.append(lab[iy + half, ix + half])
    return ends[0] > 0 and ends[0] == ends[1]


def wall_leaks(theta, offset, width, structure=None):
    v = -gx * np.sin(theta) + gy * np.cos(theta) - offset
    gas = np.abs(v) > width / 2
    lab = ndimage.label(gas, structure=structure)[0]
    return np.intersect1d(lab[gas & (v > 0)], lab[gas & (v < 0)]).size > 0


n_strips = 400
for _ in range(n_strips):
    th, off = rng.uniform(0, np.pi), rng.uniform(-1, 1)
    assert slot_is_open(th, off, 1.02 * np.sqrt(2))
    assert not wall_leaks(th, off, 1.02)
    assert not wall_leaks(th, off, 1.02 * np.sqrt(2), EIGHT)
assert not slot_is_open(np.pi / 4, 0.0, 0.98 * np.sqrt(2))
assert wall_leaks(0.0, 0.5, 0.98)
assert wall_leaks(np.pi / 4, 0.0, 1.3, EIGHT)
assert not wall_leaks(np.pi / 4, 0.0, 1.3)

# --- a closed cross-section can be open through the trench end
gas3 = np.zeros((12, 10, 7), dtype=bool)      # axes: along trench, depth, width
gas3[:, 0, :] = True
gas3[:, 6, 3] = True
gas3[0, :7, 3] = True
assert not flood_fill(gas3[6])[6, 3]
lab3 = ndimage.label(gas3)[0]
assert lab3[6, 6, 3] == lab3[6, 0, 3]


# --- molecular trajectories that use no labels
def trace(t, n, stick):
    """Hits in the body: all, on its ceiling, on its ceiling in first flight."""
    eps = 0.01
    y_source = L + t + 5.0
    x, y = rng.uniform(-a, a, n), np.full(n, y_source)
    s = rng.uniform(-1, 1, n)
    dx, dy = s, -np.sqrt(1 - s * s)
    bounces = np.zeros(n, dtype=int)
    body = ceiling = ceiling_direct = 0
    for _ in range(5000):
        d, px, py = nearest_solid(x, y)
        phi = d - t
        hit = phi < eps
        nx_, ny_ = (x - px) / d, (y - py) / d
        low = hit & (y < -0.5 * t)
        roof = low & (ny_ < -0.9)
        body += int(low.sum())
        ceiling += int(roof.sum())
        ceiling_direct += int((roof & (bounces == 0)).sum())
        s = rng.uniform(-1, 1, x.size)
        c = np.sqrt(1 - s * s)
        x = np.where(hit, px + nx_ * (t + 2 * eps), x + phi * dx)
        y = np.where(hit, py + ny_ * (t + 2 * eps), y + phi * dy)
        dx = np.where(hit, c * nx_ - s * ny_, dx)
        dy = np.where(hit, c * ny_ + s * nx_, dy)
        bounces = bounces + hit
        stuck = hit & (rng.random(x.size) < stick)
        keep = ~stuck & (y <= y_source + 1e-9)
        x, y, dx, dy = x[keep], y[keep], dx[keep], dy[keep]
        bounces = bounces[keep]
        if x.size == 0:
            break
    return body, ceiling, ceiling_direct


n_mol, stick, t_open, t_sealed = 3000, 0.1, 10.0, 20.5
open_hits = trace(t_open, n_mol, stick)
sealed_hits = trace(t_sealed, n_mol, stick)
assert open_hits[0] > 100 and open_hits[1] > 10
assert open_hits[2] == 0          # connected to the source, yet in shadow
assert sealed_hits[0] == 0


# --- view factors between panels of a convex enclosure (crossed strings)
def view_factors(vertices):
    step = np.roll(vertices, -1, axis=0) - vertices
    length = np.hypot(step[:, 0], step[:, 1])
    diff = vertices[:, None, :] - vertices[None, :, :]
    D = np.hypot(diff[..., 0], diff[..., 1])
    Di = np.roll(D, -1, axis=0)
    Dj = np.roll(D, -1, axis=1)
    Dij = np.roll(Di, -1, axis=1)
    K = (D + Dij - Di - Dj) / (2 * length[:, None])
    np.fill_diagonal(K, 0.0)
    return K


bw, bh = W - 2 * a, H - 2 * a
corners = np.array([[0, 0], [bw, 0], [bw, bh], [0, bh]], dtype=float)
ring = np.vstack([corners[i] + (corners[(i + 1) % 4] - corners[i]) * f
                  for i in range(4) for f in np.arange(10) / 10])
K_void = view_factors(ring)
lam = np.linalg.eigvals(K_void)
gap_no_stick = np.min(np.abs(1 - lam))
gap_stick = np.min(np.abs(1 - (1 - stick) * lam))
assert K_void.min() > -1e-12
assert gap_no_stick < 1e-10
assert abs(gap_stick - stick) < 1e-10


def slot_transmission(gap, length, n):
    """Fraction of entering molecules that leave at the far end, no sticking."""
    z = np.linspace(0, length, n + 1)
    right = np.column_stack([np.full(n + 1, gap), z])
    left = np.column_stack([np.zeros(n), z[:0:-1]])
    K = view_factors(np.vstack([[[0.0, 0.0]], right, left]))
    reflect = np.ones(2 * n + 2)
    reflect[[0, n + 1]] = 0.0
    incident = np.linalg.solve(np.eye(2 * n + 2) - K * reflect, K[:, 0])
    return incident[n + 1]


def slot_monte_carlo(ratio, n):
    s = rng.uniform(-1, 1, n)
    z = rng.random(n) * np.sqrt(1 - s * s) / np.abs(s)
    passed = 0
    while z.size:
        passed += int((z > ratio).sum())
        z = z[(z > 0) & (z < ratio)]
        s = rng.uniform(-1, 1, z.size)
        z = z + s / np.sqrt(1 - s * s)
    return passed / n


T_panel = slot_transmission(1.0, 3.0, 150)
T_mc = slot_monte_carlo(3.0, 200000)
assert abs(T_panel - T_mc) < 0.006            # over five standard errors


# --- deposition with labelled growth
def grow(h, shift, cycles):
    x = np.arange(-80, 80 + h / 2, h) + shift
    y = np.arange(L + 60, -H - 10 - h / 2, -h)
    X, Y = np.meshgrid(x, y)
    d0 = nearest_solid(X.ravel(), Y.ravel())[0].reshape(X.shape)
    centre = (np.argmin(np.abs(y + H / 2)), np.argmin(np.abs(x)))
    dose = np.zeros(X.shape)
    old, closed = None, None
    for cycle in range(cycles + 1):
        gas = d0 - gpc * dose > 1e-9
        if old is None or (gas != old).any():
            ambient = flood_fill(gas)
            near = ndimage.distance_transform_edt(
                ~gas, return_distances=False, return_indices=True)
            exposed = ambient[tuple(near)]    # label of the nearest gas node
            old = gas
        if closed is None and not ambient[centre]:
            closed = cycle
        if cycle < cycles:
            dose += exposed
    phi = d0 - gpc * dose
    return closed, phi, exposed, d0, Y, gas


def area_below_neck(phi, select, h):
    return float(np.sum(np.clip(0.5 + phi[select] / h, 0, 1)) * h * h)


def area_formula(t):
    return ((W - 2 * t) * (H - 2 * t) + 2 * a * t
            - a * np.sqrt(max(t * t - a * a, 0.0)) - t * t * np.arcsin(a / t))


def perimeter_formula(t):
    return 2 * (W - 2 * t) + 2 * (H - 2 * t) - 2 * a + 2 * t * np.arcsin(a / t)


h, n_cycles = 2.0, 300
closed, phi, exposed, d0, Y, gas_end = grow(h, 0.0, n_cycles)
t_end = gpc * n_cycles
void_masked = area_below_neck(phi, (Y < 0) & ~exposed, h)
void_unmasked = area_below_neck(d0 - t_end, Y < 0, h)
A_true, A_false = area_formula(a), area_formula(t_end)
assert closed == round(a / gpc)
assert abs(void_masked / A_true - 1) < 0.005   # sub-cell area error
assert abs(void_unmasked / A_false - 1) < 0.005
fill_up_cycle = d0[Y < 0].max() / gpc
slope = (area_formula(25.001) - area_formula(24.999)) / 0.002
assert abs(slope + perimeter_formula(25.0)) < 1e-4

shifted = {}
for hh in (2.0, 4.0):
    shifted[hh] = grow(hh, hh / 2, 205)[0]
    early = a / gpc - shifted[hh]
    assert 0 < early <= hh / np.sqrt(2) / gpc
    assert abs(early - hh / 2 / gpc) <= 1

# --- neglected effects (rough process values)
T_K, p_prec, p_total = 473.0, 0.1, 1.0         # K, Torr, Torr
mass_u, d_mol, rho, M_film = 72.0, 0.6, 3.0, 101.96
pulse = 1.0                                    # s
kT = const.k * T_K
n_gas = p_prec * const.torr / kT               # 1/m^3
flux = p_prec * const.torr / np.sqrt(2 * np.pi * mass_u * const.u * kT)
n_Al = 2 * rho * 1e3 / (M_film * 1e-3) * const.N_A
P_void = perimeter_formula(a)
trapped_nm = n_gas * A_true / (n_Al * P_void)
mfp_um = kT / (np.sqrt(2) * np.pi * (d_mol * 1e-9)**2
               * p_total * const.torr) * 1e6
early_mol = d_mol / 2 / gpc
area_mol = P_void * d_mol / 2
sites = n_Al * gpc * 1e-9                      # Al per m^2 per cycle
need = {}
for gap in (10.0, 2.0, 1.0):
    Tr = slot_transmission(gap, L, 600)
    wall = (P_void + 2 * L) * 1e-9
    need[gap] = (Tr, sites * wall / (flux * gap * 1e-9 * Tr))
assert trapped_nm < 1e-3 * gpc
assert mfp_um * 1e3 > 10 * H
assert need[1.0][1] < pulse

print(f"neck width {2*a:.0f} nm, neck length {L:.0f} nm")
print(f"body width {W:.0f} nm, body height {H:.0f} nm")
print(f"growth per cycle {gpc:.2f} nm, cycles run {n_cycles}")
print(f"grid spacing {h:.0f} nm, grid nodes {d0.size}")
print(f"gas nodes at end {int(gas_end.sum())}")
print(f"closure cycle, node on neck axis: {closed}")
for hh, c in shifted.items():
    print(f"closure cycle, axis between nodes, h={hh:.0f} nm: {c}")
    print(f"  bound on early closure: {hh/np.sqrt(2)/gpc:.1f} cycles")
print(f"film thickness on open surface at end {t_end:.1f} nm")
print(f"void area, labelled growth, grid {void_masked:.0f} nm^2")
print(f"void area, formula at closure {A_true:.1f} nm^2")
print(f"void area, no labels, grid {void_unmasked:.0f} nm^2")
print(f"void area, no labels, formula {A_false:.1f} nm^2")
print(f"false loss of void area {100*(1-A_false/A_true):.1f} %")
print(f"unlabelled void vanishes at cycle {fill_up_cycle:.0f}")
print(f"void perimeter at closure {P_void:.1f} nm")
print(f"rotated strips tried per bound: {n_strips}")
print(f"molecules traced {n_mol}, sticking {stick:.2f}")
print(f"open neck, film {t_open:.1f} nm: body hits {open_hits[0]}")
print(f"  ceiling hits {open_hits[1]}, in first flight {open_hits[2]}")
print(f"sealed neck, film {t_sealed:.1f} nm: body hits {sealed_hits[0]}")
print(f"smallest |eigenvalue| of I-(1-s)K, s={stick}: {gap_stick:.4f}")
print(f"same at s=0, below 1e-10: {gap_no_stick < 1e-10}")
print(f"slot length/gap 3: transmission, panels {T_panel:.4f}")
print(f"slot length/gap 3: transmission, Monte Carlo {T_mc:.4f}")
print(f"temperature {T_K:.0f} K, precursor pressure {p_prec:.1f} Torr")
print(f"total pressure {p_total:.1f} Torr, precursor mass {mass_u:.0f} u")
print(f"film density {rho:.1f} g/cm^3, molecule diameter {d_mol:.1f} nm")
print(f"film molar mass {M_film:.2f} g/mol, pulse {pulse:.1f} s")
print(f"precursor number density {n_gas*1e-6:.3e} cm^-3")
print(f"precursor flux {flux*1e-4:.3e} cm^-2 s^-1")
print(f"Al density in film {n_Al*1e-6:.3e} cm^-3")
print(f"Al added per cycle {sites*1e-4:.3e} cm^-2")
print(f"film from trapped precursor {trapped_nm:.2e} nm")
print(f"mean free path {mfp_um:.1f} um")
print(f"molecule blocked {early_mol:.1f} cycles before closure")
print(f"  extra void area below neck {area_mol:.0f} nm^2, {100*area_mol/A_true:.2f} %")
for gap, (Tr, sec) in need.items():
    print(f"gap {gap:.0f} nm: transmission {Tr:.4f}, exposure {sec:.2e} s")
print("success")
```

Output:

```
neck width 40 nm, neck length 60 nm
body width 120 nm, body height 200 nm
growth per cycle 0.10 nm, cycles run 300
grid spacing 2 nm, grid nodes 13446
gas nodes at end 4382
closure cycle, node on neck axis: 200
closure cycle, axis between nodes, h=2 nm: 190
  bound on early closure: 14.1 cycles
closure cycle, axis between nodes, h=4 nm: 180
  bound on early closure: 28.3 cycles
film thickness on open surface at end 30.0 nm
void area, labelled growth, grid 12978 nm^2
void area, formula at closure 12971.7 nm^2
void area, no labels, grid 8501 nm^2
void area, no labels, formula 8496.0 nm^2
false loss of void area 34.5 %
unlabelled void vanishes at cycle 600
void perimeter at closure 502.8 nm
rotated strips tried per bound: 400
molecules traced 3000, sticking 0.10
open neck, film 10.0 nm: body hits 3904
  ceiling hits 433, in first flight 0
sealed neck, film 20.5 nm: body hits 0
smallest |eigenvalue| of I-(1-s)K, s=0.1: 0.1000
same at s=0, below 1e-10: True
slot length/gap 3: transmission, panels 0.4572
slot length/gap 3: transmission, Monte Carlo 0.4560
temperature 473 K, precursor pressure 0.1 Torr
total pressure 1.0 Torr, precursor mass 72 u
film density 3.0 g/cm^3, molecule diameter 0.6 nm
film molar mass 101.96 g/mol, pulse 1.0 s
precursor number density 2.042e+15 cm^-3
precursor flux 1.903e+19 cm^-2 s^-1
Al density in film 3.544e+22 cm^-3
Al added per cycle 3.544e+14 cm^-2
film from trapped precursor 1.49e-06 nm
mean free path 30.6 um
molecule blocked 3.0 cycles before closure
  extra void area below neck 151 nm^2, 1.16 %
gap 10 nm: transmission 0.3233, exposure 3.59e-03 s
gap 2 nm: transmission 0.1161, exposure 4.99e-02 s
gap 1 nm: transmission 0.0698, exposure 1.66e-01 s
success
```
